# Multiphonon Capture at High Temperature and the Marcus Barrier: verification in Python

```python
"""
Result under test: the high-temperature multiphonon capture rate
    W = (2 pi/hbar) |V|^2 G,
    G = exp(-(E-L)^2/(4 L kT)) / sqrt(4 pi L kT).
E: energy released between the minima of the two surfaces (eV)
L: lattice relaxation energy, sum of S_j * hbar*omega_j (eV)
G: thermally averaged Franck-Condon density (1/eV)
V: constant electronic coupling; S_j: Huang-Rhys factors
For a carrier spread over a volume Omega, |V|^2 = V0^2 Omega0/Omega,
so the capture coefficient is C = (2 pi/hbar) V0^2 Omega0 G.
The exact harmonic G is found from oscillator overlaps for one mode and
from a time integral for a band of modes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

k_ev = const.k / const.e
hbar_ev = const.hbar / const.e

# Round model parameters.
E = 0.30
L = 0.80
temperature = 300.0
kT = k_ev * temperature
V0 = 0.05              # eV
omega0_nm3 = 0.25      # nm^3
mass_ratio = 0.20
dielectric = 25.0
trap_density = 1e15    # cm^-3
single_mode = 0.010    # eV
band_low, band_high = 0.005, 0.015


def marcus_density(release, thermal):
    return (np.exp(-(release - L)**2 / (4 * L * thermal))
            / np.sqrt(4 * np.pi * L * thermal))


def mode_band(scale=1.0, count=40):
    """Relaxation energy spread evenly over a band of mode energies."""
    nodes, weights = np.polynomial.legendre.leggauss(count)
    middle = (band_high + band_low) / 2
    half_width = (band_high - band_low) / 2
    return scale * (middle + half_width * nodes), L * weights / 2


def quantum_density(release, thermal, modes, relaxations, step=0.1):
    """Time integral for G; the time variable is t/hbar in 1/eV."""
    times = np.arange(0.0, 600.0 + step / 2, step)
    factors = relaxations / modes
    coth = 1 / np.tanh(modes / (2 * thermal))
    phases = np.outer(times, modes)
    exponent = (-(2 * np.sin(phases / 2)**2) @ (factors * coth)
                - 1j * (np.sin(phases) @ factors))
    values = np.exp(1j * release * times + exponent).real
    return step * (values.sum() - (values[0] + values[-1]) / 2) / np.pi


def relative_correction(release, thermal, mean_square):
    """Relative change of G at second order in the mode energies."""
    return mean_square / thermal**2 * (
        (release**2 - L**2)**2 / (192 * L**3 * thermal)
        - release**2 / (16 * L**2) + 1 / 48 + thermal / (16 * L))


# One mode: overlaps from diagonalizing the displaced oscillator.
S = L / single_mode
size, final_count, initial_count = 1200, 450, 95
levels = np.arange(size)
final_energies, vectors = eigh_tridiagonal(
    levels + S, -np.sqrt(S * np.arange(1, size)))
assert np.allclose(final_energies[:final_count],
                   levels[:final_count], atol=1e-7)
boltzmann = np.exp(-single_mode / kT)
populations = (1 - boltzmann) * boltzmann**np.arange(initial_count)
joint = populations[:, None] * vectors[:initial_count, :final_count]**2
gained = (np.arange(final_count)[None, :]
          - np.arange(initial_count)[:, None])
assert abs(joint.sum() - 1) < 1e-9
mean_gain = np.sum(joint * gained) * single_mode
variance_gain = np.sum(joint * (gained * single_mode - mean_gain)**2)
coth_single = 1 / np.tanh(single_mode / (2 * kT))
assert abs(mean_gain - L) < 1e-8
assert abs(variance_gain / (L * single_mode * coth_single) - 1) < 1e-7
for angle in (0.03, 0.07, 0.10):
    from_overlaps = np.sum(joint * np.exp(-1j * gained * angle))
    closed = np.exp(-S * coth_single * (1 - np.cos(angle))
                    - 1j * S * np.sin(angle))
    assert abs(from_overlaps - closed) < 1e-8
phonons_released = int(round(E / single_mode))
single_density = joint[gained == phonons_released].sum() / single_mode
G_marcus = marcus_density(E, kT)
single_correction = relative_correction(E, kT, single_mode**2)
assert abs(single_density / G_marcus - 1 - single_correction) < 1e-3

# A band of modes: high-temperature limit and its first correction.
modes, relaxations = mode_band()
mean_square = relaxations @ modes**2 / L
G_quantum = quantum_density(E, kT, modes, relaxations)
assert abs(quantum_density(E, kT, *mode_band(count=80))
           / G_quantum - 1) < 1e-8
assert abs(quantum_density(E, kT, modes, relaxations, step=0.05)
           / G_quantum - 1) < 1e-8
band_correction = relative_correction(E, kT, mean_square)
assert abs(G_quantum / G_marcus - 1 - band_correction) < 2e-3
remainders = []
for scale in (0.5, 0.25):
    soft_modes, soft_relaxations = mode_band(scale)
    remainders.append(max(
        abs(quantum_density(release, kT, soft_modes, soft_relaxations)
            / marcus_density(release, kT) - 1
            - relative_correction(release, kT, scale**2 * mean_square))
        for release in (0.1, 0.3, 0.8, 1.2)))
remainder_ratio = remainders[0] / remainders[1]
assert 13 < remainder_ratio < 19   # fourth-order remainder: near 16

# Detailed balance, position of the maximum, activation energy.
reverse_ratio = quantum_density(-E, kT, modes, relaxations) / G_quantum
assert abs(reverse_ratio / np.exp(-E / kT) - 1) < 1e-6
soft = mode_band(0.1)
peak_values = [quantum_density(release, kT, *soft)
               for release in (L - 0.02, L, L + 0.02)]
assert peak_values[1] > max(peak_values[0], peak_values[2])


def activation_energy(band):
    beta, change = 1 / kT, 0.01 / kT
    upper = quantum_density(E, 1 / (beta + change), *band)
    lower = quantum_density(E, 1 / (beta - change), *band)
    return -np.log(upper / lower) / (2 * change)


barrier = (E - L)**2 / (4 * L)
assert abs(activation_energy(soft) - (barrier - kT / 2)) < 5e-5
activation_quantum = activation_energy((modes, relaxations))


def classical_crossing(frequency_ratio):
    """Lowest barrier and classical G; coordinate in units of the shift."""
    r2 = frequency_ratio**2
    gap = np.array([L * (1 - r2), 2 * L * r2, E - L * r2])
    roots = np.roots(gap)
    roots = roots[abs(roots.imag) < 1e-12].real
    slopes = np.polyval(np.polyder(gap), roots)
    density = np.sum(np.sqrt(L / (np.pi * kT))
                     * np.exp(-L * roots**2 / kT) / abs(slopes))
    return np.min(L * roots**2), density


crossing_barrier, crossing_density = classical_crossing(1.0)
assert abs(crossing_barrier - barrier) < 1e-12
assert abs(crossing_density / G_marcus - 1) < 1e-10
soft_barrier, soft_density = classical_crossing(0.9)

# Worked numbers.
prefactor = 2 * np.pi / hbar_ev * V0**2 * omega0_nm3 * 1e-21
capture = prefactor * G_marcus
mass = mass_ratio * const.m_e
speed_cm = 100 * np.sqrt(8 * const.k * temperature / (np.pi * mass))
cross_section = capture / speed_cm
capture_time_us = 1e6 / (capture * trap_density)
capture_warm = prefactor * marcus_density(E, k_ev * 340.0)

# Sizes of neglected effects.
rydberg = const.physical_constants[
    "Rydberg constant times hc in eV"][0] * mass_ratio / dielectric**2


def sommerfeld(energy):
    eta = 2 * np.pi * np.sqrt(rydberg / energy)
    return eta / -np.expm1(-eta)


def carrier_average(function):
    return quad(lambda x: 2 / np.sqrt(np.pi) * np.sqrt(x) * np.exp(-x)
                * function(x * kT), 0, 60, limit=200)[0]


assert abs(carrier_average(lambda energy: 1.0) - 1) < 1e-7
kinetic_factor = carrier_average(
    lambda energy: marcus_density(E + energy, kT) / G_marcus)
coulomb_factor = carrier_average(sommerfeld)
joint_factor = carrier_average(
    lambda energy: sommerfeld(energy)
    * marcus_density(E + energy, kT) / G_marcus)
states_nm3 = ((2 * mass / const.hbar**2)**1.5 / (4 * np.pi**2)
              * 2 / 3 * (const.k * temperature)**1.5 * 1e-27)
sweep_speed = np.sqrt(2 * L * kT * mean_square) / hbar_ev
reemission = (2 * np.pi / hbar_ev * V0**2 * omega0_nm3
              * states_nm3 / sweep_speed)
assert reemission < 0.1
cooling = []
for cold in (300.0, 150.0, 75.0):
    thermal = k_ev * cold
    cooling.append(quantum_density(E, thermal, modes, relaxations)
                   / marcus_density(E, thermal))
assert 1 < cooling[0] < cooling[1] < cooling[2]

print(f"energy release E: {E:.2f} eV")
print(f"relaxation energy L: {L:.2f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"coupling V0: {V0:.3f} eV")
print(f"coupling volume Omega0: {omega0_nm3:.2f} nm^3")
print(f"carrier mass: {mass_ratio:.2f} electron masses")
print(f"static dielectric constant: {dielectric:.0f}")
print(f"trap density: {trap_density:.1e} cm^-3")
print(f"mode band: {1e3*band_low:.0f} to {1e3*band_high:.0f} meV")
print(f"rms mode energy, weighted by L: {1e3*np.sqrt(mean_square):.2f} meV")
print(f"single test mode: {1e3*single_mode:.0f} meV")
print(f"Huang-Rhys factor of single mode: {S:.0f}")
print(f"phonons released, single mode: {phonons_released}")
print(f"mean phonon energy gain, overlaps: {mean_gain:.5f} eV")
print(f"standard deviation of gain, overlaps: {variance_gain**0.5:.5f} eV")
print(f"classical deviation sqrt(2LkT): {np.sqrt(2*L*kT):.5f} eV")
print(f"capture barrier: {barrier:.5f} eV")
print(f"barrier/kT: {barrier/kT:.4f}")
print(f"Boltzmann factor of barrier: {np.exp(-barrier/kT):.5f}")
print(f"factor 1/sqrt(4 pi L kT): {1/np.sqrt(4*np.pi*L*kT):.4f} 1/eV")
print(f"G, Marcus formula: {G_marcus:.6f} 1/eV")
print(f"G, single-mode overlaps: {single_density:.6f} 1/eV")
print(f"G, band time integral: {G_quantum:.6f} 1/eV")
print(f"predicted correction, single mode: {100*single_correction:.3f} %")
print(f"predicted correction, band: {100*band_correction:.3f} %")
print(f"actual correction, band: {100*(G_quantum/G_marcus-1):.3f} %")
print(f"remainder ratio on halving mode energies: {remainder_ratio:.2f}")
print(f"reverse/forward G, band: {reverse_ratio:.4e}")
print(f"exp(-E/kT): {np.exp(-E/kT):.4e}")
print(f"activation energy, barrier - kT/2: {barrier-kT/2:.5f} eV")
print(f"activation energy, quantum band: {activation_quantum:.5f} eV")
print(f"capture coefficient at 300 K: {capture:.3e} cm^3/s")
print(f"mean thermal speed: {speed_cm:.3e} cm/s")
print(f"capture cross-section: {cross_section:.3e} cm^2")
print(f"capture time: {capture_time_us:.3f} us")
print(f"capture coefficient at 340 K: {capture_warm:.3e} cm^3/s")
print(f"ratio of coefficients 340 K/300 K: {capture_warm/capture:.3f}")
for cold, ratio in zip((300, 150, 75), cooling):
    print(f"quantum/Marcus ratio at {cold} K: {ratio:.4f}")
print(f"factor from carrier kinetic energy: {kinetic_factor:.3f}")
print(f"factor from attraction to charge +1: {coulomb_factor:.3f}")
print(f"factor from both together: {joint_factor:.3f}")
print(f"barrier with 10% softer final mode: {soft_barrier:.5f} eV")
print(f"rate factor, 10% softer final mode: {soft_density/G_marcus:.3f}")
print(f"re-emission probability, one pass at rms speed: {reemission:.2e}")
print("verified")
```

Printed output:

```
energy release E: 0.30 eV
relaxation energy L: 0.80 eV
temperature: 300 K
thermal energy kT: 0.02585 eV
coupling V0: 0.050 eV
coupling volume Omega0: 0.25 nm^3
carrier mass: 0.20 electron masses
static dielectric constant: 25
trap density: 1.0e+15 cm^-3
mode band: 5 to 15 meV
rms mode energy, weighted by L: 10.41 meV
single test mode: 10 meV
Huang-Rhys factor of single mode: 80
phonons released, single mode: 30
mean phonon energy gain, overlaps: 0.80000 eV
standard deviation of gain, overlaps: 0.20464 eV
classical deviation sqrt(2LkT): 0.20338 eV
capture barrier: 0.07812 eV
barrier/kT: 3.0220
Boltzmann factor of barrier: 0.04870
factor 1/sqrt(4 pi L kT): 1.9616 1/eV
G, Marcus formula: 0.095535 1/eV
G, single-mode overlaps: 0.097445 1/eV
G, band time integral: 0.097603 1/eV
predicted correction, single mode: 1.991 %
predicted correction, band: 2.157 %
actual correction, band: 2.165 %
remainder ratio on halving mode energies: 15.95
reverse/forward G, band: 9.1248e-06
exp(-E/kT): 9.1248e-06
activation energy, barrier - kT/2: 0.06520 eV
activation energy, quantum band: 0.06361 eV
capture coefficient at 300 K: 5.700e-10 cm^3/s
mean thermal speed: 2.406e+07 cm/s
capture cross-section: 2.369e-17 cm^2
capture time: 1.754 us
capture coefficient at 340 K: 7.640e-10 cm^3/s
ratio of coefficients 340 K/300 K: 1.340
quantum/Marcus ratio at 300 K: 1.0216
quantum/Marcus ratio at 150 K: 1.1715
quantum/Marcus ratio at 75 K: 3.1229
factor from carrier kinetic energy: 1.654
factor from attraction to charge +1: 3.154
factor from both together: 4.594
barrier with 10% softer final mode: 0.05431 eV
rate factor, 10% softer final mode: 2.923
re-emission probability, one pass at rms speed: 1.57e-03
verified
```
